# Why Water Keeps Hexafluorosilicate Together: A Born Solvation Model

Silica dissolved by aqueous fluoride can end up as the hexafluorosilicate dianion, $\mathrm{SiF_6^{2-}}$. An energy calculated for the isolated ion gives the wrong picture of its stability in the bath. For

$$
\mathrm{SiF_6^{2-}\rightarrow SiF_5^-+F^-}
$$

the calculation described below gives a gas-phase reaction energy of $-1.98$ eV. At room temperature, where $k_BT$ is about 0.026 eV, that is a driving force of nearly $80\,k_BT$ towards the fragments. Without solvation one would conclude that the dianion has no place in the solution.

The repulsion between the two product anions does not hold the dianion together. It pushes the products apart, and the energy it releases makes splitting favourable in the gas. What has to be explained is why this release is missing in water.

## The energy of one ion in a dielectric

Let an ion of charge $q=ze$ be a sphere of radius $R$ with a spherically symmetric charge distribution. Outside it lies a uniform linear dielectric of relative permittivity $\varepsilon$. Gauss's law fixes the displacement at distance $r>R$,

$$
D(r)=\frac{q}{4\pi r^2},
$$

whatever the permittivity. The reversible work stored in the field per unit volume is $D^2/(2\varepsilon_0\varepsilon)$, so the exterior contributes

$$
U(\varepsilon)=\int_R^\infty \frac{1}{2\varepsilon_0\varepsilon}
\left(\frac{q}{4\pi r^2}\right)^2 4\pi r^2\,dr
=\frac{q^2}{8\pi\varepsilon_0\varepsilon}\int_R^\infty\frac{dr}{r^2}
=\frac{q^2}{8\pi\varepsilon_0\varepsilon R}.
$$

The field inside the sphere is the same in vacuum and in solvent, so it drops out of the difference. With

$$
K=\frac{e^2}{4\pi\varepsilon_0}=1.440\ \text{eV nm},\qquad f=1-\frac1\varepsilon ,
$$

the free energy of transfer from vacuum to solvent is

$$
G=U(\varepsilon)-U(1)=-\frac{Kf z^2}{2R}.
$$

This is the Born energy. It is negative because the dielectric lowers the field energy. It grows as the square of the charge but as the first power of $1/R$.

## The reaction in water

Let $R_6$, $R_5$ and $R_F$ be the radii of $\mathrm{SiF_6^{2-}}$, $\mathrm{SiF_5^-}$ and $\mathrm{F^-}$. A positive reaction energy means that splitting costs energy. To split the dianion in water, take it out of the water (cost $-G_6$), split it in the gas ($\Delta E_\text{gas}$), and put both fragments into water, far apart ($G_5+G_F$):

$$
\Delta E_\text{water}=\Delta E_\text{gas}+G_5+G_F-G_6 .
$$

The charges are $z=-2$ for the dianion and $z=-1$ for each fragment, so

$$
G_5+G_F-G_6=-\frac{Kf}{2R_5}-\frac{Kf}{2R_F}+\frac{4Kf}{2R_6}.
$$

The shift caused by the solvent is therefore

$$
\Delta\Delta G=\frac{Kf}{2}\left(\frac4{R_6}-\frac1{R_5}-\frac1{R_F}\right).
$$

Here $\Delta E_\text{gas}$ is an electronic energy and $\Delta\Delta G$ a free energy. Their sum leaves out the thermal motion of the ions, of which the translational part is estimated later.

Water opposes splitting if the bracket is positive. For the dianion to be stable within the model, the shift must also exceed $-\Delta E_\text{gas}$, the energy released in the gas.

The factor 4 can be separated into its causes. Write $4=2+1+1$ and give one unit to each fragment:

$$
\frac4{R_6}-\frac1{R_5}-\frac1{R_F}
=\frac2{R_6}-\left(\frac1{R_5}-\frac1{R_6}\right)-\left(\frac1{R_F}-\frac1{R_6}\right).
$$

Multiplication by $Kf/2$ gives

$$
\Delta\Delta G=\frac{Kf}{R_6}
-\frac{Kf}{2}\left(\frac1{R_5}-\frac1{R_6}\right)
-\frac{Kf}{2}\left(\frac1{R_F}-\frac1{R_6}\right).
$$

The first term is the cross term in $(1+1)^2$: each unit of charge is stabilised by the polarisation that the other has produced, and this is lost when they part. The other two terms favour splitting if the fragments are smaller than the dianion, since a smaller ion is solvated more strongly.

Two limits show the competition. If all three radii equal $R$, the size terms vanish and $\Delta\Delta G=Kf/R$. If $R_5=R_6=R$ but the leaving ion is small, the bracket is $3/R-1/R_F$, which is positive for $R_F>R/3$. A leaving ion smaller than that would be solvated so well that the solvent would promote splitting. The square of the charge alone thus does not settle the sign.

## Where the repulsion goes

Now follow the fragments at a finite distance $d$. In the gas their repulsion at large $d$ is $K/d$. A Hartree–Fock calculation with $\mathrm{F^-}$ placed on the threefold axis of $\mathrm{SiF_5^-}$, 0.8 nm from the silicon atom, gives 1.83 eV, against $K/d=1.80$ eV. Point charges are thus a good description at that distance.

In a solvent, two well-separated ions interact as charges in a dielectric, with energy $K/(\varepsilon d)$. The part supplied by the solvent is the difference

$$
\frac{K}{\varepsilon d}-\frac Kd=-\frac{fK}{d}.
$$

For finite $\varepsilon$ this is the leading term at large distance. In the limit $\varepsilon\to\infty$ the solvent acts as a conductor, and the result holds for any two cavities that do not overlap. The wall of each cavity then carries a charge that cancels the field of the ion inside, so neither ion feels the other. A numerical solution for the surface charges on two spheres of radii $R_5$ and $R_F$, with centres 1.3 contact distances apart, gave a cancelled fraction of 1.0000.

With the radii found below, the spheres touch at $d=R_5+R_F=0.457$ nm. There $K/d$ is 3.15 eV in the gas, while $K/(\varepsilon d)$ is 0.04 eV in water. The solvation energy of the touching pair is then about

$$
G_5+G_F-\frac{fK}{d}=-2.60-3.88-0.987\times3.15=-9.59\ \text{eV}.
$$

The Born energy of the intact dianion is $-9.77$ eV, which differs by about 0.2 eV. With these radii, most of the solvent shift therefore arises as the touching fragments separate: the pair loses about 3.1 eV of solvation energy while its bare repulsion falls by 3.15 eV. The repulsion is still present between the bare charges, but relaxing it yields almost no net energy.

The same estimate describes the gas. Relative to the dianion, a separated pair has energy $-1.98\ \text{eV}+K/d$ at large $d$. This is $-0.18$ eV at 0.8 nm. Carried inwards to 0.457 nm, where the point-charge form is a rough extrapolation, it becomes $+1.17$ eV. At that distance the electrostatic repulsion from the actual charge distribution of $\mathrm{SiF_5^-}$ is 3.40 eV along the threefold axis and 2.96 eV between two equatorial fluorines, so direction alone moves this figure by about 0.2 eV either way. This suggests a barrier, although the path itself was not calculated: the fragments would first have to be pulled apart against their bonding before repulsion carries them downhill. In water the downhill part almost vanishes, since only a screened repulsion of a few hundredths of an eV at contact is left to release.

## Numbers for the three ions

The gas-phase structures were taken as an octahedron for $\mathrm{SiF_6^{2-}}$ and a trigonal bipyramid for $\mathrm{SiF_5^-}$. Bond lengths were optimised with Hartree–Fock in the def2-SVP basis. Energies were then computed with def2-TZVP on silicon and aug-cc-pVDZ on fluorine. Hartree–Fock gives $\Delta E_\text{gas}=-2.04$ eV, and second-order Møller–Plesset theory (MP2) with frozen cores gives $-1.98$ eV. Their closeness shows that correlation at this order changes little; it does not bound the error of the basis. A triple-zeta basis with diffuse functions on fluorine (def2-TZVPD without its f shell), at the same geometries, gives $-2.10$ eV for Hartree–Fock and $-2.05$ eV for MP2, so the value is uncertain by at least 0.07 eV. Zero-point energy and a correction for basis-set superposition are left out.

The highest occupied Hartree–Fock level of the dianion lies at $-4.75$ eV, so at this level, with the orbitals kept fixed, its outermost electron is bound. The gas-phase weakness considered here is loss of fluoride.

The Born radii need one common rule, because the result is a difference of large terms. Each ion is assigned the sphere whose volume equals that enclosed by its electron-density contour at 0.001 atomic units. This gives

$$
R_6=0.2910,\qquad R_5=0.2737,\qquad R_F=0.1833\ \text{nm}.
$$

These radii come from Hartree–Fock densities, and their last two digits depend on the method. The larger fluorine basis increases each by about 0.003 nm, and a coupled-cluster (CCSD) density increases $R_F$ by about 0.006 nm.

For water the rough value $\varepsilon=78.4$ gives $f=0.987$. The two sides of the solvent condition are

$$
\frac4{R_6}=13.75\ \text{nm}^{-1},\qquad
\frac1{R_5}+\frac1{R_F}=9.11\ \text{nm}^{-1}.
$$

The shift is

$$
\Delta\Delta G=\frac{1.440\times0.987}{2}\,(13.75-9.11)=3.30\ \text{eV}.
$$

The shared-cavity term contributes $+4.89$ eV, the size term of $\mathrm{SiF_5^-}$ $-0.15$ eV and that of $\mathrm{F^-}$ $-1.43$ eV. Fluoride is thus the main solvation term on the side of splitting, but it recovers less than a third of the shared-cavity term. Adding the gas-phase energy,

$$
\Delta E_\text{water}=-1.98+3.30\approx1.3\ \text{eV},
$$

or 127 kJ/mol from the unrounded values. With the larger fluorine basis for both energies and radii the shift is 3.28 eV and the sum 1.22 eV. The sign has reversed.

Setting $\Delta E_\text{water}=0$ at fixed $R_6$ and $R_5$ gives the fluoride radius at which stability would be lost:

$$
\frac1{R_F^*}=\frac4{R_6}-\frac1{R_5}+\frac{2\Delta E_\text{gas}}{Kf},
\qquad R_F^*=0.137\ \text{nm}.
$$

The contour radius is 0.046 nm larger.

One can instead hold the radii fixed and vary the solvent. The shift is $f$ times $3.30/0.987=3.34$ eV, so it balances the gas-phase release when

$$
1-\frac1{\varepsilon^*}=\frac{1.98}{3.34}=0.593,\qquad
\varepsilon^*=\frac1{1-0.593}\approx2.5 .
$$

For $\varepsilon\to1$ the shift vanishes and the gas-phase result returns. Most of the effect is reached at modest permittivity, because $f$ saturates. This threshold belongs to the continuum model with fixed radii and free, distant ions; in a weakly polar liquid the anions would tend to pair with cations.

## How firm is the sign?

**Choice of contour.** Contours of 0.0005 and 0.002 atomic units give shifts of 3.26 and 3.34 eV. This small spread does not prove that the radii are accurate. Between the two contours $4/R_6$ rises by about 1.5 nm$^{-1}$, while $1/R_5+1/R_F$ rises by about 1.4 nm$^{-1}$, so the changes nearly cancel.

**Fluoride alone.** A change in one radius does not cancel. The contour radius gives $\mathrm{F^-}$ a Born energy of $-3.88$ eV, weaker than the measured hydration free energy, which is roughly $-4.5$ eV. A round radius of 0.16 nm gives $-4.44$ eV and mimics the strong hydrogen bonding of fluoride. With the other radii held fixed, the shift falls to 2.73 eV and the net splitting energy to 0.75 eV. This comparison corrects only one of the three ions. Extra binding of water to the dianion would raise the cost of splitting, and extra binding to $\mathrm{SiF_5^-}$ would lower it.

**Ion shape.** Surface charges on the actual density contours, driven by the potential of the computed charge distributions, were found for a perfect conductor, and the energies were multiplied by $f$. This gives solvation energies of $-9.45$, $-2.50$ and $-3.72$ eV for $\mathrm{SiF_6^{2-}}$, $\mathrm{SiF_5^-}$ and $\mathrm{F^-}$. Each is 3 to 4% smaller in size than the Born value. Fluoride is itself a sphere, so shape cannot explain its difference. A spherical charge distribution lying wholly inside the contour would give the Born value; the difference comes from the electron density outside it. The shift becomes 3.23 eV, close to that of the spheres.

**Dielectric saturation.** Close to an ion, water molecules are strongly aligned and respond less to a further increase of field. With the bulk permittivity, the field at the dianion's surface is already 4.3 MV/cm, and a lower local permittivity would raise it. To size the effect, let a layer of thickness $t=0.28$ nm have permittivity $\varepsilon_1=5$. Splitting the Born integral at $R+t$ gives

$$
G=-\frac{Kz^2}{2}\left[\left(1-\frac1{\varepsilon_1}\right)
\left(\frac1R-\frac1{R+t}\right)+\frac{f}{R+t}\right].
$$

With the contour radii this changes the shift by $-0.22$ eV. It should not simply be added to the result for $R_F=0.16$ nm, because that radius was chosen to represent the total hydration of fluoride, saturation included.

**Translational entropy.** Splitting makes two particles from one. For a species of mass $m$ at concentration $c$, the translational chemical potential is $-k_BT\ln[(2\pi mk_BT/h^2)^{3/2}/c]$. Subtracting the value for the dianion from the sum for the fragments, all at $c^\circ=1$ mol/L, gives

$$
\Delta G_\text{tr}=-k_BT\ln\left[\frac{1}{c^\circ}
\left(\frac{2\pi\mu k_BT}{h^2}\right)^{3/2}\right],
\qquad \mu=\frac{m_5m_F}{m_6}.
$$

In this formula $c^\circ$ is a number density. At 298.15 K the result is $-0.30$ eV. It lowers the net value to 1.02 eV with the contour radii and to 0.45 eV with the round fluoride radius. Rotation, vibration and any ordering of water beyond the continuum response remain outside the estimate.

The sign survives each of these changes taken singly, but the size does not stay fixed, and the margin shrinks when they act together: the round fluoride radius, the translational term and the acid term estimated below leave about 0.3 eV, and the larger fluorine basis lowers this further. The step from 1.02 to 0.45 eV is about $22\,k_BT$, which would change an equilibrium constant by a factor of order $e^{22}$. The model explains the reversal between gas and water; it does not predict the equilibrium constant.

## The etching bath

A real bath that dissolves $\mathrm{SiO_2}$ contains hydrofluoric acid, often with ammonium fluoride, and is not pure water. A lower permittivity would matter little in the Born formula: halving $\varepsilon$ to 39.2 reduces $f$ from 0.987 to 0.974 and the shift by about 0.04 eV. A more serious departure is that the fragments react. In acid, fluoride becomes HF, which draws the reaction towards splitting. For an acid constant $\mathrm{p}K_a$ of roughly 3 and pH 1, the gain is $k_BT\ln(1+10^{2})\approx0.12$ eV. Water can also bind to $\mathrm{SiF_5^-}$ at silicon, which lowers the cost further by an amount not computed here, and hydrolysis can replace fluoride by hydroxide. The positive splitting energy therefore concerns the loss of a free fluoride ion in water; it is no guarantee that the dianion survives at every acidity and dilution. The numerical output below lists the computed radii and energies of the three ions.

## Computed results

```
Coulomb constant K: 1.4400 eV nm
water permittivity (rough input): 78.4; temperature: 298.15 K
solvent factor f: 0.9872
SiF6(2-) bond length: 0.1709 nm
SiF5(-) axial, equatorial bonds: 0.1663, 0.1631 nm
SiF6(2-) highest occupied HF level: -4.75 eV
gas splitting energy, HF: -2.04 eV
gas splitting energy, MP2: -1.98 eV = -191 kJ/mol
gas repulsion at 0.8 nm, HF: 1.831 eV
gas repulsion at 0.8 nm, K/d: 1.800 eV
SiF6(2-) radius: 0.2910 nm; Born energy: -9.77 eV
SiF6(2-) energy with real ion shape: -9.45 eV
SiF5(-) radius: 0.2737 nm; Born energy: -2.60 eV
SiF5(-) energy with real ion shape: -2.50 eV
F(-) radius: 0.1833 nm; Born energy: -3.88 eV
F(-) energy with real ion shape: -3.72 eV
4/R6: 13.746 1/nm
1/R5 + 1/RF: 9.108 1/nm
shift, shared-cavity term: 4.89 eV
shift, SiF5(-) size term: -0.15 eV
shift, F(-) size term: -1.43 eV
Born shift by water: 3.30 eV = 318 kJ/mol
splitting energy in water: 1.31 eV = 127 kJ/mol
shift with real ion shapes: 3.23 eV
splitting in water, real ion shapes: 1.25 eV
critical F(-) radius for zero net energy: 0.1369 nm
contour 0.0005 a.u.: R6, R5, RF = 0.307, 0.288, 0.202 nm
  shift: 3.26 eV; net splitting: 1.28 eV
contour 0.0010 a.u.: R6, R5, RF = 0.291, 0.274, 0.183 nm
  shift: 3.30 eV; net splitting: 1.31 eV
contour 0.0020 a.u.: R6, R5, RF = 0.275, 0.259, 0.167 nm
  shift: 3.34 eV; net splitting: 1.35 eV
round F(-) radius 0.16 nm: Born energy -4.44 eV
  shift: 2.73 eV; net splitting: 0.75 eV
contact distance R5 + RF: 0.457 nm
repulsion at contact, gas: 3.15 eV
repulsion at contact, water K/(eps d): 0.040 eV
cancelled fraction of repulsion, conductor test: 1.0000
field in water at SiF6(2-) surface: 4.3 MV/cm
saturated layer (round): 0.28 nm, permittivity 5.0
change of shift by saturated layer: -0.22 eV
translational free energy of splitting, 1 mol/L: -0.30 eV
net with translational term: 1.02 eV
net, round F(-) radius, translational term: 0.45 eV
```
